# Why a proton can depassivate Si-H without an extra electron: a program that tests the result

```python
"""
Result under test: Si-H + H+ -> D+ + H2 needs no extra electron.
The two electrons of the Si-H bond leave with H2; the dangling bond D
is left empty and carries the charge +1.
Symbols: D+, D0, D- = dangling bond with 0, 1, 2 electrons;
A = proton affinity of the oxygen host (water); EF = Fermi level above
the valence band edge; N = sheet density; t = oxide thickness.
Labels ending in 1 mark the reacting atoms (larger basis on request).
Lengths of molecules are in angstrom inside the program.
"""
import os
for name in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[name] = "1"
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import expm
from pyscf import gto, scf, mp, dft, lib

lib.num_threads(1)
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
TETRA = np.degrees(np.arccos(-1.0 / 3.0))
Z_AXIS = np.array([0.0, 0.0, 1.0])


# ---------- geometry ----------
def tripod(axis, polar, phase):
    """Three unit vectors at angle polar from axis, 120 degrees apart."""
    helper = Z_AXIS if abs(axis[2]) < 0.9 else np.array([1.0, 0.0, 0.0])
    u = np.cross(axis, helper)
    u /= np.linalg.norm(u)
    v = np.cross(axis, u)
    p = np.radians(polar)
    return [np.cos(p) * axis + np.sin(p) * (np.cos(f) * u + np.sin(f) * v)
            for f in np.radians(phase + np.array([0.0, 120.0, 240.0]))]


def small_silyl(polar):
    """SiH3 with the dangling bond along z."""
    return [("Si1", np.zeros(3))] + [("H", 1.48 * d)
                                     for d in tripod(Z_AXIS, polar, 0.0)]


def backed_silyl(polar):
    """SiH2(SiH3): one hydrogen of SiH3 replaced by a silicon back bond."""
    back, *others = tripod(Z_AXIS, polar, 0.0)
    centre = 2.35 * back
    return ([("Si1", np.zeros(3)), ("Si", centre)]
            + [("H", 1.48 * d) for d in others]
            + [("H", centre + 1.48 * d)
               for d in tripod(back, 180.0 - TETRA, 90.0)])


def hydrogen_pair(length, height=0.0):
    return [("H1", np.array([s * length / 2, 0.0, height])) for s in (-1, 1)]


half_angle = np.radians(104.5 / 2)
WATER = [("O1", np.zeros(3))] + [
    ("H1", 0.96 * np.array([s * np.sin(half_angle), 0.0, np.cos(half_angle)]))
    for s in (-1, 1)]
HYDRONIUM = [("O1", np.zeros(3))] + [("H1", 0.98 * d)
                                     for d in tripod(Z_AXIS, 106.0, 0.0)]
BOND_H = [("H1", 1.48 * Z_AXIS)]


# ---------- electronic structure ----------
def basis_name(label, tier):
    if tier == "diffuse":
        return "def2-tzvpd"
    if tier == "full" or (tier == "active" and label.endswith("1")):
        return "def2-tzvp"
    return "6-31g" if label == "H" else "def2-svp"


def hartree_fock(atoms, charge, spin, tier):
    labels = {a[0] for a in atoms}
    mol = gto.M(atom=[(s, tuple(x)) for s, x in atoms], charge=charge,
                spin=spin, basis={s: basis_name(s, tier) for s in labels},
                unit="Angstrom", verbose=0)
    mf = scf.UHF(mol) if spin else scf.RHF(mol)
    if len(atoms) > 6:
        mf = mf.density_fit(auxbasis="def2-svp-jkfit")
    mf.conv_tol = 1e-8
    mf.kernel()
    assert mf.converged
    return mf


def energies(atoms, charge, spin=0, tier="small", correlated=True):
    """(Hartree-Fock energy, energy with MP2 correlation) in eV."""
    mf = hartree_fock(atoms, charge, spin, tier)
    correction = 0.0
    if correlated:
        core = sum(5 if s.startswith("Si") else 1 if s.startswith("O") else 0
                   for s, _ in atoms)
        correction = mp.MP2(mf, frozen=core or None).kernel()[0]
    return np.array([mf.e_tot, mf.e_tot + correction]) * HARTREE


# ---------- where the electrons go: density on each side of a plane ----------
def side_counts(charge, spin):
    atoms = small_silyl(90.0) + hydrogen_pair(0.74, 8.0)
    mf = hartree_fock(atoms, charge, spin, "small")
    grid = dft.gen_grid.Grids(mf.mol)
    grid.level = 3
    grid.build()
    ao = dft.numint.eval_ao(mf.mol, grid.coords)
    dm = np.asarray(mf.make_rdm1())
    if dm.ndim == 3:
        dm = dm.sum(axis=0)
    weighted = ((ao @ dm) * ao).sum(axis=1) * grid.weights
    far = grid.coords[:, 2] > 5.0 / BOHR
    return weighted[~far].sum(), weighted[far].sum()


silyl_plus, h2_plus = side_counts(1, 0)
silyl_zero, h2_zero = side_counts(0, 1)
nuclear_silyl = 14 + 3
assert abs(h2_plus - 2) < 0.01 and abs(h2_zero - 2) < 0.01
assert abs(nuclear_silyl - silyl_plus - 1) < 0.01
assert abs(nuclear_silyl - silyl_zero) < 0.01

cation = hartree_fock(small_silyl(90.0), 1, 0, "small")
radical = hartree_fock(small_silyl(90.0), 0, 1, "small")
empty_orbital = cation.mo_coeff[:, cation.mol.nelectron // 2]
single_orbital = radical.mo_coeff[0][:, radical.mol.nelec[0] - 1]
orbital_overlap = abs(empty_orbital @ cation.get_ovlp() @ single_orbital)
assert orbital_overlap > 0.9

# ---------- which division of charge is lowest ----------
h2 = {t: energies(hydrogen_pair(0.74), 0, tier=t) for t in ("small", "full")}
h2["active"] = h2["full"]
h2_ion = energies(hydrogen_pair(1.06), 1, 1, "full", correlated=False)
sih3_plus = {t: energies(small_silyl(90.0), 1, tier=t)
             for t in ("small", "active", "full")}
sih3_zero = energies(small_silyl(TETRA), 0, 1, "active")
sih3_minus = energies(small_silyl(TETRA), -1, tier="active")
lowest = h2["active"] + sih3_plus["active"]
gap_radical = h2_ion + sih3_zero - lowest
gap_anion = sih3_minus - lowest          # two bare protons have zero energy
assert gap_radical[1] > 1.0 and gap_anion[1] > gap_radical[1]
ion_h2 = (h2_ion - h2["active"])[1]
ion_sih3 = (sih3_plus["active"] - sih3_zero)[1]

# ---------- reaction energy with a bare proton ----------
silane = {}
for t in ("small", "active", "full"):
    bonded = energies(small_silyl(TETRA) + BOND_H, 0, tier=t)
    silane[t] = (sih3_plus[t] + h2[t] - bonded)[1]
disilane, planar = {}, {}
for t in ("small", "active"):
    planar[t] = energies(backed_silyl(90.0), 1, tier=t)
    bonded = energies(backed_silyl(TETRA) + BOND_H, 0, tier=t)
    disilane[t] = (planar[t] + h2[t] - bonded)[1]
pyramidal = energies(backed_silyl(TETRA), 1)
lattice_cost = (pyramidal - planar["small"])[1]
d_zero = energies(backed_silyl(TETRA), 0, 1, correlated=False)
gap_backed = (h2_ion + d_zero - h2["full"] - planar["small"])[0]
assert disilane["active"] < silane["active"] < 0
assert lattice_cost > 0 and gap_backed > 1.0
assert abs(disilane["active"] - disilane["small"]) < 0.5
assert abs(silane["full"] - silane["active"]) < 0.3

# ---------- proton held by an oxygen lone pair ----------
affinity = {t: (energies(WATER, 0, tier=t) - energies(HYDRONIUM, 1, tier=t))[1]
            for t in ("full", "diffuse")}
assert affinity["diffuse"] > 0
assert abs(affinity["diffuse"] - affinity["full"]) < 0.5
net_silane = silane["full"] + affinity["diffuse"]
net_disilane = disilane["active"] + affinity["diffuse"]

# ---------- dielectric polarization left out of the molecules ----------
q, eps0 = const.e, const.epsilon_0
eps_oxide, eps_si, ion_radius = 3.9, 11.7, 0.3e-9


def ion_energy(eps):
    """Field energy outside a charged sphere, in eV."""
    return q / (8 * np.pi * eps0 * eps * ion_radius)


def field_energy(eps_above, eps_below):
    """Same from the energy density, sphere centred on a flat boundary."""
    flux = 2 * np.pi * eps0 * (eps_above + eps_below)

    def shell(s):                       # s = ion_radius / r
        r = ion_radius / s
        field = q / (flux * r**2)
        density = 0.5 * eps0 * field**2
        return (2 * np.pi * r**2 * density * (eps_above + eps_below)
                * ion_radius / s**2)
    return quad(shell, 1e-9, 1.0)[0] / q


eps_mean = (eps_oxide + eps_si) / 2
assert abs(field_energy(eps_oxide, eps_si) / ion_energy(eps_mean) - 1) < 1e-6
polarization = ion_energy(eps_mean) - ion_energy(eps_oxide)

# ---------- later electron exchange with silicon ----------
temperature, level_plus, level_minus = 300.0, 0.30, 0.85
kt = const.k * temperature / q


def populations(fermi):
    w = np.array([1.0, 2 * np.exp(-(level_plus - fermi) / kt),
                  np.exp(-(level_plus + level_minus - 2 * fermi) / kt)])
    return w / w.sum()


def populations_fock(fermi):
    """Same from the density matrix of one orbital with two spins."""
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    up = np.kron(lower, np.eye(2))
    down = np.kron(np.diag([1.0, -1.0]), lower)
    n_up, n_down = up.T @ up, down.T @ down
    number = n_up + n_down
    energy = (level_plus - fermi) * number \
        + (level_minus - level_plus) * n_up @ n_down
    weight = np.diag(expm(-energy / kt))
    count = np.rint(np.diag(number))
    return np.array([weight[count == n].sum() for n in range(3)]) \
        / weight.sum()


fermi_levels = (0.10, 0.56, 1.00)
for level in fermi_levels:
    assert np.allclose(populations(level), populations_fock(level), atol=1e-9)

# ---------- flat-band shift before and after the reaction ----------
thickness, sheet, proton_depth = 10e-9, 5e11 * 1e4, 0.3e-9


def flatband_shift(x):
    return -q * sheet * (thickness - x) / (eps_oxide * eps0)


def flatband_poisson(x, width=0.03e-9):
    """Integrate Poisson's equation with zero field at the silicon."""
    grid = np.linspace(0.0, thickness, 20001)
    rho = q * sheet * np.exp(-0.5 * ((grid - x) / width) ** 2) \
        / (width * np.sqrt(2 * np.pi))
    field = cumulative_trapezoid(rho, grid, initial=0.0) / (eps_oxide * eps0)
    return -cumulative_trapezoid(field, grid)[-1]


for x in (proton_depth, 4e-9):
    assert abs(flatband_poisson(x) / flatband_shift(x) - 1) < 1e-3
shift_before, shift_after = flatband_shift(proton_depth), flatband_shift(0.0)

# ---------- output ----------
print("ELECTRON COUNTS, silyl and H2 0.8 nm apart")
print(f"total charge +1: silyl side {silyl_plus:.3f}, H2 side {h2_plus:.3f}")
print(f"total charge  0: silyl side {silyl_zero:.3f}, H2 side {h2_zero:.3f}")
print(f"silyl charge in the +1 case: {nuclear_silyl - silyl_plus:+.3f} e")
print(f"overlap, empty orbital of D+ with D0 orbital: {orbital_overlap:.3f}")
print("DIVISIONS OF CHARGE, SiH3 as D, relative to H2 + D+")
print(f"ionization energy of H2:   {ion_h2:.2f} eV (MP2)")
print(f"ionization energy of SiH3: {ion_sih3:.2f} eV (MP2)")
print(f"H2+ + D0:  {gap_radical[1]:.2f} eV (MP2), {gap_radical[0]:.2f} eV (HF)")
print(f"2H+ + D-:  {gap_anion[1]:.2f} eV (MP2)")
print(f"H2+ + D0 with D = SiH2(SiH3): {gap_backed:.2f} eV (HF)")
print("REACTION ENERGY, bare proton (MP2)")
print(f"silane, small basis:             {silane['small']:.2f} eV")
print(f"silane, large on active atoms:   {silane['active']:.2f} eV")
print(f"silane, large on all atoms:      {silane['full']:.2f} eV")
print(f"disilane, small basis:           {disilane['small']:.2f} eV")
print(f"disilane, large on active atoms: {disilane['active']:.2f} eV")
print(f"basis shift for disilane: "
      f"{disilane['active'] - disilane['small']:+.2f} eV")
print(f"effect of one Si back bond: "
      f"{disilane['active'] - silane['active']:+.2f} eV")
print("PROTON HELD BY OXYGEN (water, MP2)")
print(f"proton affinity, large basis:     {affinity['full']:.2f} eV")
print(f"proton affinity, diffuse added:   {affinity['diffuse']:.2f} eV")
print(f"basis shift of the affinity: "
      f"{affinity['diffuse'] - affinity['full']:+.2f} eV")
print(f"net reaction energy, silane:      {net_silane:+.2f} eV")
print(f"net reaction energy, disilane:    {net_disilane:+.2f} eV")
print("EFFECTS LEFT OUT OF THE NET ENERGY")
print(f"disilane D+ held pyramidal: {lattice_cost:+.2f} eV")
print(f"polarization, ion radius {ion_radius * 1e9:.1f} nm: "
      f"{polarization:+.2f} eV")
print(f"permittivities: oxide {eps_oxide}, Si {eps_si}, mean {eps_mean:.1f}")
print("LATER ELECTRON EXCHANGE WITH SILICON")
print(f"T = {temperature:.0f} K, kT = {kt:.4f} eV")
print(f"levels (+/0) {level_plus:.2f} eV, (0/-) {level_minus:.2f} eV above Ev")
for level in fermi_levels:
    p = populations(level)
    print(f"EF = {level:.2f} eV: D+ {p[0]:.2e}, D0 {p[1]:.2e}, D- {p[2]:.2e}")
print("FLAT-BAND SHIFT")
print(f"oxide {thickness * 1e9:.0f} nm, N = {sheet * 1e-4:.1e} cm^-2")
print(f"protons {proton_depth * 1e9:.1f} nm from Si: {shift_before:.4f} V")
print(f"D+ at the interface:     {shift_after:.4f} V")
print(f"change by the reaction:  {(shift_after - shift_before) * 1e3:.1f} mV")
print("verified")
```

It prints:

```
ELECTRON COUNTS, silyl and H2 0.8 nm apart
total charge +1: silyl side 16.000, H2 side 2.000
total charge  0: silyl side 17.000, H2 side 2.000
silyl charge in the +1 case: +1.000 e
overlap, empty orbital of D+ with D0 orbital: 0.999
DIVISIONS OF CHARGE, SiH3 as D, relative to H2 + D+
ionization energy of H2:   15.22 eV (MP2)
ionization energy of SiH3: 7.87 eV (MP2)
H2+ + D0:  7.35 eV (MP2), 6.86 eV (HF)
2H+ + D-:  23.24 eV (MP2)
H2+ + D0 with D = SiH2(SiH3): 7.10 eV (HF)
REACTION ENERGY, bare proton (MP2)
silane, small basis:             -6.14 eV
silane, large on active atoms:   -6.15 eV
silane, large on all atoms:      -6.10 eV
disilane, small basis:           -6.53 eV
disilane, large on active atoms: -6.57 eV
basis shift for disilane: -0.03 eV
effect of one Si back bond: -0.42 eV
PROTON HELD BY OXYGEN (water, MP2)
proton affinity, large basis:     7.46 eV
proton affinity, diffuse added:   7.35 eV
basis shift of the affinity: -0.11 eV
net reaction energy, silane:      +1.25 eV
net reaction energy, disilane:    +0.79 eV
EFFECTS LEFT OUT OF THE NET ENERGY
disilane D+ held pyramidal: +0.80 eV
polarization, ion radius 0.3 nm: -0.31 eV
permittivities: oxide 3.9, Si 11.7, mean 7.8
LATER ELECTRON EXCHANGE WITH SILICON
T = 300 K, kT = 0.0259 eV
levels (+/0) 0.30 eV, (0/-) 0.85 eV above Ev
EF = 0.10 eV: D+ 9.99e-01, D0 8.73e-04, D- 1.10e-16
EF = 0.56 eV: D+ 2.14e-05, D0 1.00e+00, D- 6.72e-06
EF = 1.00 eV: D+ 5.22e-15, D0 6.01e-03, D- 9.94e-01
FLAT-BAND SHIFT
oxide 10 nm, N = 5.0e+11 cm^-2
protons 0.3 nm from Si: -0.2250 V
D+ at the interface:     -0.2320 V
change by the reaction:  -7.0 mV
verified
```
